# Why a rigid translation seems infrared active: eigenvectors versus displacements

## Question

I am computing the infrared activity of zone-centre phonons in cubic silicon carbide, with two atoms per cell. I have the Born charges, $+2.7$ for Si and $-2.7$ for C in units of the elementary charge, and the normalized eigenvectors of the dynamical matrix. For each mode I multiply the eigenvector components by the Born charges and add them up.

The optical modes come out strong, as I expected. But each of the three acoustic modes at zero wavevector gets a charge of about 0.78. Those modes are rigid translations of a neutral crystal, and my Born charges add up to zero. How can a translation carry a dipole? May I just delete the acoustic modes and keep the optical results?

## Answer

The translation carries no dipole. The vectors you contracted are not atomic displacements: each component still contains the square root of an atomic mass. Deleting the acoustic modes would hide the symptom and leave the optical strengths wrong.

### What the eigenvector contains

I assume harmonic forces, an insulating crystal and zero wavevector. In a cubic crystal with two atoms per cell the three Cartesian directions decouple, so one direction is enough. Let $u_1,u_2$ be the displacements and $M_1,M_2$ the masses.

A rigid shift costs no energy, so the forces depend on $u_1-u_2$ alone. With one force constant $K$, a motion at angular frequency $\omega$ obeys

$$
M_1\omega^2u_1=K(u_1-u_2),\qquad
M_2\omega^2u_2=-K(u_1-u_2).
$$

This is not an ordinary eigenvalue problem, because a different mass stands on each left side. To cure that, define $\eta_\kappa=\sqrt{M_\kappa}\,u_\kappa$ and divide equation $\kappa$ by $\sqrt{M_\kappa}$:

$$
\omega^2\begin{pmatrix}\eta_1\\ \eta_2\end{pmatrix}
=K\begin{pmatrix}1/M_1&-1/\sqrt{M_1M_2}\\-1/\sqrt{M_1M_2}&1/M_2\end{pmatrix}
\begin{pmatrix}\eta_1\\ \eta_2\end{pmatrix}.
$$

The matrix is the dynamical matrix, and $\eta$ is what its diagonalization returns, normalized to $\eta_1^2+\eta_2^2=1$. The displacement pattern is

$$
u_\kappa=\frac{\eta_\kappa}{\sqrt{M_\kappa}} .
$$

The determinant of the matrix is zero, so one eigenvalue is zero. The other equals the trace, $\omega_{TO}^2=K(1/M_1+1/M_2)=K/\mu$, where $\mu=M_1M_2/(M_1+M_2)$ is the reduced mass. TO means transverse optical: no macroscopic electric field accompanies the motion.

For $\omega=0$ the equations of motion require $u_1=u_2$, hence $\eta_\kappa\propto\sqrt{M_\kappa}$. With $M=M_1+M_2$, normalization gives

$$
\eta^{ac}=\left(\sqrt{\frac{M_1}{M}},\ \sqrt{\frac{M_2}{M}}\right),\qquad
\eta^{op}=\left(\sqrt{\frac{M_2}{M}},\ -\sqrt{\frac{M_1}{M}}\right).
$$

The second vector follows from orthogonality to the first. For Si and C the masses are 28.086 u and 12.011 u, so the acoustic eigenvector has components 0.8369 and 0.5473. They differ although both atoms move by the same distance.

### The correct contraction

The Born charge $Z_\kappa$ gives the change of the cell dipole per displacement of sublattice $\kappa$, at zero macroscopic field, in units of the elementary charge $e$. It multiplies a displacement, so the charge of a mode is

$$
p=\sum_\kappa Z_\kappa\frac{\eta_\kappa}{\sqrt{M_\kappa}} .
$$

If the charges are tensors, $Z_\kappa\eta_\kappa$ becomes a matrix acting on a vector, with the same factor $1/\sqrt{M_\kappa}$.

For the translation every $\eta_\kappa/\sqrt{M_\kappa}$ equals $1/\sqrt M$, so

$$
p_{ac}=\frac{1}{\sqrt M}\sum_\kappa Z_\kappa .
$$

The sum vanishes for a neutral insulator. When all nuclei are shifted together, the electrons follow rigidly, and the charge carried through a fixed plane is proportional to the total charge of a cell, which is zero. This holds for the dynamical charges even when electrons flow between atoms as the bonds change.

A small quantum model shows the difference between dynamical and static charges. Take a chain with two equally spaced sites per cell, site energies $+2$ and $-2$, two electrons per cell and a core charge $+1$ on each site. The hopping is $\exp[-4(d-1/2)]$ for a bond of length $d$ in units of the cell length. Moving each sublattice separately and computing the polarization from the Berry phase gives Born charges of $+1.597$ and $-1.597$. The static charge of the first site is 0.835. The Born charges are far from the static ones, yet they cancel.

With $Z_1=Z$ and $Z_2=-Z$, the optical mode has

$$
p_{op}=\frac{Z}{\sqrt M}\left(\sqrt{\frac{M_2}{M_1}}+\sqrt{\frac{M_1}{M_2}}\right)
=\frac{Z}{\sqrt M}\,\frac{M_2+M_1}{\sqrt{M_1M_2}}
=\frac{Z}{\sqrt\mu}.
$$

For your crystal $\mu=8.413$ u, so $p_{op}=2.7/\sqrt{8.413}=0.931$ in units of $e/\sqrt{\mathrm u}$.

### What you calculated

Your sum was $w=\sum_\kappa Z_\kappa\eta_\kappa$. Inserting the two eigenvectors gives

$$
|w_{ac}|=Z\,\frac{|\sqrt{M_1}-\sqrt{M_2}|}{\sqrt M},\qquad
|w_{op}|=Z\,\frac{\sqrt{M_1}+\sqrt{M_2}}{\sqrt M}.
$$

In numbers,

$$
|w_{ac}|=2.7\,(0.8369-0.5473)=0.782,\qquad
|w_{op}|=2.7\,(0.5473+0.8369)=3.737 .
$$

The first is your 0.78. Your three acoustic modes are degenerate, so a diagonalization may return them along any orthogonal axes. The Born charge is isotropic here, so the length of $w$ is the same for each.

Squaring and adding the two formulas gives

$$
w_{ac}^2+w_{op}^2
=\frac{Z^2}{M}\left[2M_1+2M_2\right]=2Z^2 ,
$$

because the cross terms cancel. The careless rule therefore shares a fixed total between the two modes according to the masses. Here the acoustic mode gets 4.4 % of the optical intensity, meaning the ratio of the squares.

Two limits show when the error is visible:

- **Equal masses.** Then $w_{ac}=0$, and $w_{op}$ differs from $p_{op}$ by the common factor $\sqrt{M_1}$. The false acoustic activity disappears, although the rule is still missing a mass. Gallium arsenide is close to this case: with the Ga and As masses, 69.723 u and 74.922 u, the false acoustic intensity is 0.032 % of the optical one. A check that only compares mode intensities on that crystal could easily miss the mistake.
- **One very heavy atom.** Both $|w_{ac}|$ and $|w_{op}|$ tend to $Z$, so the translation looks as active as the optical mode. In the correct result the translation stays inactive, and $p_{op}$ tends to $Z$ divided by the square root of the light mass.

### Why deleting the acoustic modes is not enough

The static dielectric constant exposes the error, because it can be found without any mass. In a static field $E$ the atoms feel forces $+eZE$ and $-eZE$. Equilibrium requires $K(u_1-u_2)=eZE$. The lattice polarization in a cell of volume $V$ is then

$$
P=\frac{eZ(u_1-u_2)}{V}=\frac{e^2Z^2}{VK}E .
$$

Dividing by $\varepsilon_0E$, and using $K=\mu\omega_{TO}^2$ and $p_{op}^2=Z^2/\mu$, gives the lattice part of the dielectric constant:

$$
\Delta\varepsilon=\frac{e^2Z^2}{\varepsilon_0VK}
=\frac{e^2p_{op}^2}{\varepsilon_0V\omega_{TO}^2}.
$$

The masses in $p_{op}^2$ and $\omega_{TO}^2$ cancel, as they must in a static response. Since $w$ has the unit of charge, not charge per root mass, it does not fit into this formula at all.

I take a lattice constant of 0.436 nm. The primitive cell is a quarter of the cube, so $V=0.02072\ \mathrm{nm^3}$. With a TO wavenumber of $800\ \mathrm{cm^{-1}}$,

$$
\Delta\varepsilon=\frac{e^2\,(2.7)^2}
{\varepsilon_0\,(0.02072\ \mathrm{nm^3})\,(8.413\ \mathrm u)\,(2\pi c\cdot800\ \mathrm{cm^{-1}})^2}
=3.22 .
$$

A numerical force balance in a nearest-neighbour spring model, scaled to the same TO wavenumber, gives the same value. With an electronic part $\varepsilon_\infty=6.5$, the static dielectric constant is 9.7.

The same strength sets the longitudinal optical (LO) frequency. Let $s=u_1-u_2$. Dividing each equation of motion by its mass and subtracting gives

$$
\mu\ddot s=-Ks+eZE .
$$

In a longitudinal wave without free charge the displacement field vanishes, $\varepsilon_0\varepsilon_\infty E+eZs/V=0$. Inserting this field gives

$$
\omega_{LO}^2=\omega_{TO}^2+\frac{e^2Z^2}{\varepsilon_0\varepsilon_\infty V\mu}
=\omega_{TO}^2\left(1+\frac{\Delta\varepsilon}{\varepsilon_\infty}\right).
$$

The result is $800\sqrt{1+3.215/6.5}=978\ \mathrm{cm^{-1}}$.

Now suppose someone repairs the unit of $w$ by dividing by the root of the mean mass, $\sqrt{M/2}$. The optical contribution is then wrong by the factor

$$
\frac{w_{op}^2/(M/2)}{p_{op}^2}
=\frac{2Z^2(\sqrt{M_1}+\sqrt{M_2})^2}{M^2}\cdot\frac{M_1M_2}{Z^2M}
=\frac{2M_1M_2(\sqrt{M_1}+\sqrt{M_2})^2}{M^3}=0.804 .
$$

The lattice part falls from 3.22 to 2.59, and the LO wavenumber from 978 to $946\ \mathrm{cm^{-1}}$. Both errors remain after the acoustic modes are deleted.

If the acoustic modes are kept, the result is worse. A numerical calculation may leave them at a small nonzero frequency. For an assumed residue of $5\ \mathrm{cm^{-1}}$, the factor $1/\omega^2$ is larger than at the TO frequency by $(800/5)^2$. The false contribution is

$$
2.585\times\left(\frac{0.782}{3.737}\right)^2\times\left(\frac{800}{5}\right)^2\approx2900 .
$$

This number has no physical meaning, and it grows without limit as the residue goes to zero.

### Telling this error from others

First add the Born charges. If they do not cancel, the correctly weighted translation has $p_{ac}=(\sum_\kappa Z_\kappa)/\sqrt M$. A defect of 0.05 gives $0.05/\sqrt{40.097}=0.0079\ e/\sqrt{\mathrm u}$. With a residue of $5\ \mathrm{cm^{-1}}$ even this adds 5.9 to the dielectric constant, so a small charge defect matters too. Your charges do cancel, which leaves the weighting.

Then look at an acoustic vector in your file:

- If its components on the two atoms are in the ratio $\sqrt{M_1/M_2}$, it is a mass-weighted eigenvector. Divide each component by $\sqrt{M_\kappa}$ once.
- If the components are equal, the file already holds displacements. Dividing again makes the translation falsely active once more, with a charge proportional to $|1/\sqrt{M_1}-1/\sqrt{M_2}|$. For Si and C, with displacements normalized to $\sum_\kappa M_\kappa u_\kappa^2=1$, its amplitude is 0.177 of the optical one obtained by the same double division.

In the second case check the normalization as well. The formula for $\Delta\varepsilon$ requires $\sum_\kappa M_\kappa u_\kappa^2=1$. Displacements rescaled to $\sum_\kappa u_\kappa^2=1$ still give zero for the translation, but the optical charge then has the wrong size and unit. A silent acoustic mode is therefore necessary, not sufficient.

### How far the model applies to silicon carbide

The values of $Z$, lattice constant, TO wavenumber and $\varepsilon_\infty$ are rough ones for cubic silicon carbide. The resulting LO wavenumber is near the measured one, which is roughly $970\ \mathrm{cm^{-1}}$. The hexagonal 4H form of silicon carbide has more atoms per cell and an anisotropic response. The rule $u_\kappa=\eta_\kappa/\sqrt{M_\kappa}$ carries over, but the two-atom formulas do not, and I have not computed that change.

Doped layers also break the assumption of an insulator. For $10^{18}$ carriers per $\mathrm{cm^3}$ with an assumed mass of 0.4 electron masses, undamped free carriers raise the LO-like mode by about $6\ \mathrm{cm^{-1}}$; with a mass of 0.3 the shift is $8\ \mathrm{cm^{-1}}$. Separately from doping, the result depends on the TO wavenumber: lowering it by an assumed $10\ \mathrm{cm^{-1}}$, with $Z$ and $V$ held fixed, raises $\Delta\varepsilon$ by 2.5 %.

The size of the motion gives a rough indication of whether the harmonic assumption is reasonable, though not a test of it. A single oscillator with the reduced mass and the TO frequency has an rms relative displacement of 2.7 % of the bond length at 300 K, along one axis. This underestimates the relative motion of neighbouring atoms in the crystal, to which modes at all wavevectors contribute; in the spring model, with the sideways stiffness of each bond assumed to be one sixth of the radial one, it is 3.0 % along the bond and 4.2 % along each axis perpendicular to it. The perpendicular value grows if the sideways stiffness is lower. A static field of 1 MV/cm shifts the sublattices by 0.07 % of the bond length.

Finally, light has a small but nonzero wavevector, so an acoustic wave is not quite a rigid translation. It strains the cell, and in this crystal structure the strain can displace the sublattices against each other. As an example, take a wave along [110] at $1.3\times10^{-3}\ \mathrm{nm^{-1}}$, the wavevector of light at the TO frequency if the refractive index is $\sqrt{\varepsilon_\infty}$. In the spring model, with the sideways stiffness of each bond again assumed to be one sixth of the radial one, the largest acoustic charge is $4\times10^{-5}$ of the optical one. With no sideways stiffness it would be $6\times10^{-5}$, but this is only a formal limit, because the model crystal then has no resistance to shear. Doubling the wavevector doubles it. The estimate omits the electronic response to strain and the long-range field. This activity vanishes at zero wavevector, whereas your 0.78 was obtained there.

## Calculated quantities

```
INPUTS (rough, regime of cubic SiC)
Born charge Z = 2.70 e
lattice constant = 0.436 nm
cell volume = 0.02072 nm^3
masses Si, C = 28.086, 12.011 u
total, mean, reduced mass = 40.097, 20.048, 8.413 u
TO wavenumber = 800.0 1/cm; eps_inf = 6.50
EIGENVECTOR LENGTHS ON Si, C (dimensionless)
acoustic: 0.8369, 0.5473
optical (opposite signs): 0.5473, 0.8369
CORRECT MODE CHARGES
acoustic, largest = 1.3e-16 e/sqrt(u)
optical = 0.9309 e/sqrt(u)
CARELESS CONTRACTION
acoustic = 0.7820 e; optical = 3.7374 e
sum of squares = 14.5800 e^2
acoustic/optical amplitude = 0.2092
acoustic/optical intensity = 4.38 %
mass divided twice, amplitude ratio = 0.1768
masses Ga, As = 69.723, 74.922 u
Ga/As masses, amplitude ratio = 0.0180
Ga/As masses, intensity = 0.032 %
CHAIN WITH RESPONDING ELECTRONS
Born charges = 1.5974, -1.5974 e
static charge of site 1 = 0.8346 e
DIELECTRIC RESPONSE
lattice part, mode formula = 3.2152
lattice part, static force balance = 3.2152
static dielectric constant = 9.715
LO wavenumber = 978.0 1/cm
careless lattice part (mean mass) = 2.5853
careless/correct lattice part = 0.8041
careless LO wavenumber = 945.8 1/cm
residual acoustic wavenumber = 5.0 1/cm
false acoustic dielectric part = 2897
charge-sum defect = 0.05 e
defect: acoustic charge = 0.00790 e/sqrt(u)
defect: acoustic dielectric part = 5.92
NEGLECTED EFFECTS
photon wavevector = 1.28e-03 1/nm
acoustic/optical charge there = 4.0e-05 (internal strain)
carriers = 1.0e+18 1/cm^3; mass = 0.40 m_e
plasma wavenumber = 185.7 1/cm
LO shift by carriers = 5.96 1/cm
temperature = 300 K; bond = 0.1888 nm
rms optical motion = 0.00511 nm = 2.71 % of bond
field = 1.0 MV/cm
shift in field = 1.36e-04 nm = 0.072 % of bond
assumed TO softening = 10.0 1/cm
lattice part rises by 2.55 %
```
